# Time to 90 Percent Coverage in One-Site and Two-Site Langmuir Adsorption: a numerical check

```python
# Result under test: with equal initial coverage rate r, irreversible Langmuir
# adsorption reaches 90 percent coverage at ln(10)/r for one-site adsorption,
# d(theta)/dt = r(1-theta), and at 9/r for mean-field two-site adsorption,
# d(theta)/dt = r(1-theta)^2.
# theta: filled fraction of sites; r: d(theta)/dt on the empty surface.
# "Scaled time" is r*t. Loss ratio: linear loss rate per filled site over r.
# K: chance that a precursor leaves from a filled place, divided by the chance
# that it sticks or leaves at a free place.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

TARGET = 0.9


def one_site_time(f):
    return np.log(1 / (1 - f))


def two_site_time(f):
    return f / (1 - f)


def integrate_to(rate, f):
    """Scaled time at which the integrated rate equation reaches f."""
    def reached(t, y):
        return y[0] - f
    reached.terminal = True
    sol = solve_ivp(lambda t, y: [rate(y[0])], (0, 500), [0.0],
                    events=reached, rtol=1e-10, atol=1e-12)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


# Closed forms against numerical integration of the rate equations
for f in (0.5, 0.9, 0.99):
    assert abs(integrate_to(lambda y: 1 - y, f) - one_site_time(f)) < 1e-6
    assert abs(integrate_to(lambda y: (1 - y)**2, f)
               / two_site_time(f) - 1) < 1e-6
tau1, tau2 = one_site_time(TARGET), two_site_time(TARGET)

# Discrete events: sum of mean waiting times on a finite, well-mixed surface
sites = 1_000_000
empty = np.arange(sites, sites // 10, -1, dtype=float)
count1 = np.sum(1 / empty)
empty = np.arange(sites, sites // 10, -2, dtype=float)
success = empty * (empty - 1) / (sites * (sites - 1.0))
count2 = np.sum(1 / (0.5 * sites * success))
assert abs(count1 - tau1) < 1e-3 and abs(count2 - tau2) < 1e-3


# Frozen pairs on a lattice: each bond is tried at its first arrival time
def frozen_filling(first, second, n_sites, bond_rate, rng):
    arrival = rng.exponential(1 / bond_rate, len(first))
    order = np.argsort(arrival)
    filled = bytearray(n_sites)
    fill_times = []
    for a, b, t in zip(first[order].tolist(), second[order].tolist(),
                       arrival[order].tolist()):
        if not filled[a] and not filled[b]:
            filled[a] = filled[b] = 1
            fill_times.append(t)
    return np.array(fill_times)


rng = np.random.default_rng(12345)
n_line = 400_000
line = np.arange(n_line)
times = frozen_filling(line, (line + 1) % n_line, n_line, 0.5, rng)
line_sim_2 = 2 * np.count_nonzero(times <= 2.0) / n_line
line_sim_end = 2 * len(times) / n_line
line_formula_2 = 1 - np.exp(-2 * (1 - np.exp(-1.0)))
line_formula_end = 1 - np.exp(-2.0)
assert abs(line_sim_2 - line_formula_2) < 0.003
assert abs(line_sim_end - line_formula_end) < 0.003
assert line_sim_end < TARGET

side = 600
grid = np.arange(side * side).reshape(side, side)
first = np.concatenate([grid.ravel(), grid.ravel()])
second = np.concatenate([np.roll(grid, -1, 0).ravel(),
                         np.roll(grid, -1, 1).ravel()])
frozen_times, frozen_ends = [], []
for run in range(4):
    times = frozen_filling(first, second, side * side, 0.25, rng)
    needed = int(np.ceil(TARGET * side * side / 2))
    assert len(times) >= needed
    frozen_times.append(times[needed - 1])
    frozen_ends.append(2 * len(times) / side**2)
frozen_time = np.mean(frozen_times)
frozen_spread = np.std(frozen_times, ddof=1)

# Same square lattice and bond rate, now with fast exchange between neighbours
mix_side, step, sweeps = 200, 0.02, 2
grid = np.arange(mix_side**2).reshape(mix_side, mix_side)
pair_classes = []
for axis in (0, 1):
    for shift in (0, 1):
        g = np.roll(grid if axis else grid.T, -shift, axis=1)
        pair_classes.append((g[:, 0::2].ravel(), g[:, 1::2].ravel()))


def mobile_time():
    filled = np.zeros(mix_side**2, dtype=bool)
    t, attempt = 0.0, 1 - np.exp(-0.25 * step)
    while filled.mean() < TARGET and t < 30:
        for a, b in pair_classes:
            hit = rng.random(len(a)) < attempt
            hit &= ~filled[a] & ~filled[b]
            filled[a[hit]] = True
            filled[b[hit]] = True
        for _ in range(sweeps):
            for a, b in pair_classes:
                swap = rng.random(len(a)) < 0.5
                i, j = a[swap], b[swap]
                old_i, old_j = filled[i], filled[j]
                filled[i] = old_j
                filled[j] = old_i
        t += step
    return t


mixed_time = np.mean([mobile_time() for run in range(2)])
# Statistical error of the two-run mean is about 0.1
assert abs(mixed_time - tau2) < 0.5
assert frozen_time > tau2 + 0.5

# Worked example: rough values for a surface downstream of a chlorine plasma
torr = const.torr
p_atom = 0.1e-3 * torr
T_gas, T_surface = 500.0, 300.0
stick_atom, stick_molecule = 0.5, 0.5
site_density = 7e18
mass_atom = 35.45 * const.atomic_mass
mass_molecule = 2 * mass_atom


def wall_flux(p, m):
    return p / np.sqrt(2 * np.pi * m * const.k * T_gas)


flux_atom = wall_flux(p_atom, mass_atom)
v_th = np.sqrt(const.k * T_gas / mass_atom)
mean_inward = v_th * quad(
    lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(p_atom / (const.k * T_gas) * mean_inward / flux_atom - 1) < 1e-7
r = stick_atom * flux_atom / site_density
flux_molecule = r * site_density / (2 * stick_molecule)
p_molecule = flux_molecule / wall_flux(1.0, mass_molecule)
t1, t2 = tau1 / r, tau2 / r


# Neglected linear losses
def one_site_loss_time(eps):
    return -np.log(1 - TARGET * (1 + eps)) / (1 + eps)


def time_with_loss(order, eps):
    return quad(lambda y: 1 / ((1 - y)**order - eps * y), 0, TARGET,
                epsabs=1e-11, epsrel=1e-10, limit=200)[0]


recomb_prob = 0.02
eps_recomb = recomb_prob * flux_atom / site_density / r
tau1_recomb = one_site_loss_time(eps_recomb)
assert abs(integrate_to(lambda y: 1 - y - eps_recomb * y, TARGET)
           - tau1_recomb) < 1e-6

limit1 = (1 - TARGET) / TARGET
limit2 = (1 - TARGET)**2 / TARGET
for order, limit in ((1, limit1), (2, limit2)):
    for factor in (0.95, 1.05):
        end = solve_ivp(lambda t, y: [(1 - y[0])**order
                                      - factor * limit * y[0]],
                        (0, 300), [0.0], rtol=1e-9, atol=1e-11).y[0, -1]
        assert (end > TARGET) == (factor < 1)

ion_current = 0.01            # A/m^2, equal to 1 uA/cm^2
ion_yield = 1.0
eps_ion = ion_yield * ion_current / const.e / site_density / r
tau1_ion, tau2_ion = time_with_loss(1, eps_ion), time_with_loss(2, eps_ion)
assert abs(tau1_ion - one_site_loss_time(eps_ion)) < 1e-7
current_scale = r * site_density * const.e / ion_yield * 100  # uA/cm^2

attempt_frequency, barrier_eV = 1e13, 2.0
thermal_rate = attempt_frequency * np.exp(
    -barrier_eV * const.e / (const.k * T_surface))
assert thermal_rate / r < 1e-10

# Mobile precursor: explicit sum over independently visited places
p_stick, p_leave_free, p_leave_filled = 0.3, 0.1, 0.2
K = p_leave_filled / (p_stick + p_leave_free)


def sticking_by_hops(free):
    alive, stuck = 1.0, 0.0
    stay = (free * (1 - p_stick - p_leave_free)
            + (1 - free) * (1 - p_leave_filled))
    for hop in range(200):
        stuck += alive * free * p_stick
        alive *= stay
    return stuck


clean = sticking_by_hops(1.0)
precursor = []
for order, tau in ((1, tau1), (2, tau2)):
    by_hops = quad(lambda y: clean / sticking_by_hops((1 - y)**order),
                   0, TARGET)[0]
    formula = (1 - K) * TARGET + K * tau
    assert abs(by_hops - formula) < 1e-6
    precursor.append(formula)

print("SCALED TIMES r*t (dimensionless)")
for f in (0.5, 0.9, 0.99):
    print(f"to {100*f:.0f}%: one-site {one_site_time(f):.4f}, "
          f"two-site {two_site_time(f):.4f}, "
          f"ratio {two_site_time(f)/one_site_time(f):.3f}")
print(f"event sums, {sites} sites: {count1:.4f} and {count2:.4f}")
print(f"coverage at r*t = {tau1:.3f}, two-site: {tau1/(1+tau1):.4f}")
print("MIXING OF ADSORBED ATOMS")
print(f"frozen line, r*t=2: simulated {line_sim_2:.4f}, "
      f"formula {line_formula_2:.4f}")
print(f"frozen line, final: simulated {line_sim_end:.4f}, "
      f"formula {line_formula_end:.4f}")
print(f"frozen square lattice, final coverage: {np.mean(frozen_ends):.4f}")
print(f"frozen square lattice, r*t to 90%: {frozen_time:.2f}")
print(f"  standard deviation of these four runs: {frozen_spread:.2f}")
print(f"fast exchange, r*t to 90%: {mixed_time:.2f}")
print(f"  mean pair swaps per site in time 1/r: {2*sweeps/step:.0f}")
print("EXAMPLE INPUTS (rough)")
print(f"Cl pressure: {p_atom/torr*1e3:.3f} mTorr = {p_atom:.5f} Pa")
print(f"gas temperature: {T_gas:.0f} K")
print(f"Cl mass: {mass_atom:.4e} kg")
print(f"initial sticking, Cl and Cl2: {stick_atom}, {stick_molecule}")
print(f"site density: {site_density*1e-4:.2e} cm^-2")
print("EXAMPLE RESULTS")
print(f"Cl flux: {flux_atom*1e-4:.4e} cm^-2 s^-1")
print(f"initial coverage rate r: {r:.3f} s^-1")
print(f"matching Cl2 flux: {flux_molecule*1e-4:.4e} cm^-2 s^-1")
print(f"matching Cl2 pressure: {p_molecule/torr*1e3:.4f} mTorr")
print(f"one-site time to 90%: {t1:.4f} s = {t1*1e3:.1f} ms")
print(f"two-site time to 90%: {t2:.4f} s = {t2*1e3:.1f} ms")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"recombination probability on filled site: {recomb_prob}")
print(f"  loss ratio: {eps_recomb:.4f}")
print(f"  final one-site coverage: {1/(1+eps_recomb):.4f}")
print(f"  one-site r*t: {tau1_recomb:.4f}, time {tau1_recomb/r*1e3:.1f} ms")
print(f"  change: {100*(tau1_recomb/tau1-1):.1f} %")
print(f"largest loss ratio for 90%, mean field: {limit1:.4f} and {limit2:.4f}")
print(f"ion current: {ion_current*100:.1f} uA/cm^2, "
      f"yield {ion_yield:.0f} atom/ion")
print(f"  loss ratio: {eps_ion:.3e}")
print(f"  one-site change: {100*(tau1_ion/tau1-1):.2f} %")
print(f"  mean-field two-site change: {100*(tau2_ion/tau2-1):.2f} %")
print(f"  current limit, one-site: {limit1*current_scale:.1f} uA/cm^2")
print(f"  current limit, mean-field two-site: {limit2*current_scale:.1f} uA/cm^2")
print(f"thermal desorption: {barrier_eV:.1f} eV, {T_surface:.0f} K, "
      f"prefactor {attempt_frequency:.0e} s^-1")
print(f"  rate: {thermal_rate:.1e} s^-1")
print(f"precursor K, independent visits: {K:.2f}")
print(f"  r*t: one-site {precursor[0]:.4f}, two-site {precursor[1]:.4f}")
print(f"  changes: {100*(precursor[0]/tau1-1):.1f} % and "
      f"{100*(precursor[1]/tau2-1):.1f} %")
print(f"frozen square lattice, two-site time: {frozen_time/r*1e3:.0f} ms")
print(f"  change: {100*(frozen_time/tau2-1):.0f} %")
print("checks complete")
```

Running it gives:

```
SCALED TIMES r*t (dimensionless)
to 50%: one-site 0.6931, two-site 1.0000, ratio 1.443
to 90%: one-site 2.3026, two-site 9.0000, ratio 3.909
to 99%: one-site 4.6052, two-site 99.0000, ratio 21.498
event sums, 1000000 sites: 2.3026 and 8.9999
coverage at r*t = 2.303, two-site: 0.6972
MIXING OF ADSORBED ATOMS
frozen line, r*t=2: simulated 0.7193, formula 0.7175
frozen line, final: simulated 0.8641, formula 0.8647
frozen square lattice, final coverage: 0.9070
frozen square lattice, r*t to 90%: 13.05
  standard deviation of these four runs: 0.10
fast exchange, r*t to 90%: 9.14
  mean pair swaps per site in time 1/r: 200
EXAMPLE INPUTS (rough)
Cl pressure: 0.100 mTorr = 0.01333 Pa
gas temperature: 500 K
Cl mass: 5.8866e-26 kg
initial sticking, Cl and Cl2: 0.5, 0.5
site density: 7.00e+14 cm^-2
EXAMPLE RESULTS
Cl flux: 2.6385e+16 cm^-2 s^-1
initial coverage rate r: 18.846 s^-1
matching Cl2 flux: 1.3192e+16 cm^-2 s^-1
matching Cl2 pressure: 0.0707 mTorr
one-site time to 90%: 0.1222 s = 122.2 ms
two-site time to 90%: 0.4775 s = 477.5 ms
NEGLECTED EFFECTS (rough inputs)
recombination probability on filled site: 0.02
  loss ratio: 0.0400
  final one-site coverage: 0.9615
  one-site r*t: 2.6431, time 140.2 ms
  change: 14.8 %
largest loss ratio for 90%, mean field: 0.1111 and 0.0111
ion current: 1.0 uA/cm^2, yield 1 atom/ion
  loss ratio: 4.731e-04
  one-site change: 0.14 %
  mean-field two-site change: 1.53 %
  current limit, one-site: 234.9 uA/cm^2
  current limit, mean-field two-site: 23.5 uA/cm^2
thermal desorption: 2.0 eV, 300 K, prefactor 1e+13 s^-1
  rate: 2.5e-21 s^-1
precursor K, independent visits: 0.50
  r*t: one-site 1.6013, two-site 4.9500
  changes: -30.5 % and -45.0 %
frozen square lattice, two-site time: 692 ms
  change: 45 %
checks complete
```
